# The Laue group and irreducible Brillouin-zone wedges for zincblende and pyrite: verification in Python

```python
# Result under test: with time reversal (TR), band energies obey E(Rk)=E(k) for R in the
# Laue group L = P u (-P), P = point group of the space group, and the irreducible wedge
# is 1/|L| of the zone. Zincblende: P=T_d, L=O_h (48). Pyrite Pa-3: P=L=T_h (24).
# Model: plane waves, local wells -A exp(-r^2/2s^2), Hartree units. a = cubic edge,
# k and G in 2pi/a, u = anion parameter, SWAP exchanges x and y, beta = strength of the
# TR-odd term px py pz, soc = coefficient of sigma.(grad V x p), mu = chemical potential.
import itertools
from math import comb
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

EV = physical_constants['Hartree energy in eV'][0]
a, s, A_cat, A_an, u, ecut, kT = 10.0, 1.0, 1.0, 2.0, 0.4, 3.0, 0.02
beta, soc, lam = 0.05, 0.5, 0.002
b = 2*np.pi/a
rng = np.random.default_rng(1)
OH = [np.eye(3, dtype=int)[list(p)]*np.array(sg)[:, None]
      for p in itertools.permutations(range(3)) for sg in itertools.product((1, -1), repeat=3)]
SWAP = np.array([[0, 1, 0], [1, 0, 0], [0, 0, 1]])
keyset = lambda g: {tuple(R.ravel()) for R in g}
FCC = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
M = 8
r_ = np.arange(-M, M+1)
GRID = np.stack(np.meshgrid(r_, r_, r_, indexing='ij'), -1)
GALL = GRID.reshape(-1, 3)
GFCC = GALL[(GALL[:, 0] % 2 == GALL[:, 1] % 2) & (GALL[:, 1] % 2 == GALL[:, 2] % 2)]
form = lambda A, q2: -A*(2*np.pi*s*s)**1.5*np.exp(-q2*s*s/2)

def crystal(anions, Gset):
    q2 = b*b*(GRID**2).sum(-1)
    V = sum(form(A, q2)*np.exp(-2j*np.pi*GRID@t)
            for A, pos in ((A_cat, FCC), (A_an, anions)) for t in pos)/a**3
    if abs(V.imag).max() < 1e-14:
        V = V.real
    return dict(an=np.array(anions), V=V, G=Gset)

def anions_8c(x):
    h = np.array([[x, x, x], [.5-x, -x, x+.5], [-x, x+.5, .5-x], [x+.5, .5-x, -x]])
    return np.vstack([h, -h])

def maps(p, q):
    d = p[:, None]-q[None]
    return (abs(d-np.round(d)).max(-1).min(1) < 1e-9).all()

def space_group(c):
    ops = []
    for R in OH:
        for t in FCC:  # the cation at the origin must land on a cation
            if maps(FCC@R.T+t, FCC) and maps(c['an']@R.T+t, c['an']):
                ops.append((R, t)); break
    return ops

def ham(k, c, fixed=False, scale=1.0, beta=0.0, soc=0.0):
    G = c['G']
    G = G[(G**2).sum(1) <= 14] if fixed else G[0.5*b*b*((k+G)**2).sum(1) < ecut]
    q = b*(k+G)
    d = G[:, None]-G[None]+M
    V = scale*c['V'][d[..., 0], d[..., 1], d[..., 2]]
    H = V+np.diag(0.5*(q**2).sum(1)+beta*q.prod(1))
    if soc:
        X = 1j*soc*V[..., None]*np.cross(q[:, None], q[None])
        H = np.block([[H+X[..., 2], X[..., 0]-1j*X[..., 1]], [X[..., 0]+1j*X[..., 1], H-X[..., 2]]])
        assert abs(H-H.conj().T).max() < 1e-12
    return H, G
bands = lambda k, c, n, **kw: np.linalg.eigvalsh(ham(k, c, **kw)[0])[:n]

def spectral_group(k, c, n, **kw):
    E = bands(k, c, n, **kw)
    dev = np.array([abs(bands(R@k, c, n, **kw)-E).max() for R in OH])
    assert ((dev < 1e-10) | (dev > 1e-5)).all()
    return [R for R, x in zip(OH, dev) if x < 1e-10], dev.max(), E

def lowest(k, c, scale=1.0):  # extended-precision Rayleigh quotient, k-independent basis
    H = ham(k, c, fixed=True, scale=scale)[0]
    x = np.linalg.eigh(H)[1][:, 0].astype(np.longdouble)
    return x@(H.astype(np.longdouble)@x)/(x@x)

print(f"a={a} bohr, s={s} bohr, A_cat={A_cat} Ha, A_an={A_an} Ha, u={u}, 2pi/a={b:.5f} 1/bohr")
print(f"cutoff={ecut} Ha, kT={kT} Ha, beta={beta} a.u., soc={soc} bohr^2, lambda={lam}")
q0 = b*np.sqrt(5)
num = quad(lambda r: -A_an*np.exp(-r*r/2/s**2)*4*np.pi*r*np.sin(q0*r)/q0, 0, 15)[0]
assert abs(num-form(A_an, q0*q0)) < 1e-8
zb, py, fl = crystal(FCC+.25, GFCC), crystal(anions_8c(u), GALL), crystal(anions_8c(.25), GALL)
k0 = np.array([0.37, 0.21, 0.09])
print("generic k0 =", k0, "(2pi/a)")
P, L, SG = {}, {}, {}
for name, c, n, nP, nL in (("zincblende", zb, 8, 24, 48), ("pyrite", py, 12, 24, 24), ("fluorite", fl, 12, 48, 48)):
    SG[name] = space_group(c)
    P[name] = [R for R, t in SG[name]]
    L[name] = [np.array(x).reshape(3, 3) for x in keyset(P[name]) | keyset([-R for R in P[name]])]
    S, dmax, _ = spectral_group(k0, c, n)
    assert len(P[name]) == nP and len(L[name]) == nL and keyset(S) == keyset(L[name])
    print(f"{name}: |P|={len(P[name])}, |L|={len(L[name])}, spectral group={len(S)}, "
          f"basis={len(ham(k0, c)[1])}, max dev {n} bands={dmax:.2e} Ha")
Td, Th = P["zincblende"], P["pyrite"]
inv = keyset([-np.eye(3, dtype=int)])
assert not inv <= keyset(Td) and inv <= keyset(Th) and not keyset([SWAP]) <= keyset(Th)
print("pyrite operations with fractional translation:", sum(t.any() for R, t in SG["pyrite"]))
S, d, _ = spectral_group(k0, zb, 8, beta=beta)
assert keyset(S) == keyset(Td)
print(f"zincblende, TR broken: spectral group={len(S)}, max|E(-k)-E(k)|={d:.5f} Ha")
S, d, E = spectral_group(k0, zb, 16, soc=soc)
split = abs(E[1::2]-E[::2]).max()
assert len(S) == 48 and split > 1e-5
print(f"zincblende, spin-orbit: spectral group={len(S)}, max pair splitting={split:.5f} Ha")
E = bands(k0, py, 24, soc=soc)
assert abs(E[1::2]-E[::2]).max() < 1e-10
for kk in (k0[[1, 2, 0]], k0*[-1, 1, 1]):
    assert abs(bands(kk, py, 24, soc=soc)-E).max() < 1e-10
d = abs(bands(SWAP@k0, py, 24, soc=soc)-E).max()
assert d > 1e-5
print(f"pyrite, spin-orbit: max|E(swap k)-E(k)|={d:.5f} Ha")
E1, E2 = bands(k0, py, 12), bands(SWAP@k0, py, 12)
j = abs(E1-E2).argmax()
print(f"pyrite band {j+1}: E(k0)={E1[j]:.6f}, E(swap k0)={E2[j]:.6f} Ha, diff={(E1[j]-E2[j])*EV*1e3:.1f} meV")

def images(p, g, inside):
    return sum(inside(p@R.T).astype(int) for R in g)
W48 = lambda p: (p[:, 0] >= p[:, 1]) & (p[:, 1] >= p[:, 2]) & (p[:, 2] >= 0)
W24 = lambda p: (p[:, 0] >= p[:, 2]) & (p[:, 1] >= p[:, 2]) & (p[:, 2] >= 0)
p = rng.uniform(-.5, .5, (40000, 3))
assert (images(p, Th, W24) == 1).all()
cp = (images(p, Th, W48) > 0).mean()
p = rng.uniform(-1, 1, (80000, 3)); p = p[abs(p).sum(1) <= 1.5]
assert (images(p, L["zincblende"], W48) == 1).all()
cz = (images(p, Td, W48) > 0).mean()
assert abs(cp-.5) < .01 and abs(cz-.5) < .01  # four standard deviations of the sampling
print(f"zone fraction reached from the 1/48 wedge: T_h {cp:.3f}, T_d alone {cz:.3f}")

Sf = lambda x, G: np.exp(-2j*np.pi*anions_8c(x)@np.array(G)).sum()
for x in (0.1, 0.25, 0.33, u):
    assert abs(Sf(x, (2, 1, 0))+8*np.sin(4*np.pi*x)*np.sin(2*np.pi*x)) < 1e-12
    assert abs(Sf(x, (1, 2, 0))) < 1e-12
print(f"S(210)={Sf(u, (2, 1, 0)).real:.5f}, |S(120)|={abs(Sf(u, (1, 2, 0))):.5f}, anion form={form(A_an, q0*q0):.4f} Ha bohr^3")
print(f"pyrite V(210)={py['V'][M+2, M+1, M]:.6f} Ha, |V(120)|={abs(py['V'][M+1, M+2, M]):.6f} Ha")
vp, vm = zb['V'][M+1, M+1, M+1], zb['V'][M-1, M-1, M-1]
assert abs(abs(vp)-abs(vm)) < 1e-14 and abs(vp-vm) > 1e-3
print(f"zincblende V(111)={vp:.5f} Ha, V(-1-1-1)={vm:.5f} Ha")
Gf = GALL[((GALL**2).sum(1) <= 14) & GALL.any(1)]
V2 = py['V'][tuple((Gf+M).T)]**2
second = lambda k: (V2/(0.5*b*b*(k@k-((k+Gf)**2).sum(1)))).sum()
D2 = second(k0)-second(SWAP@k0)
Dx = float(sum(lowest(k0, py, l)-lowest(SWAP@k0, py, l) for l in (lam, -lam))/(2*lam**2))
assert abs(Dx/D2-1) < 0.01  # remainder is of relative order lambda^2
print(f"weak-potential asymmetry/lambda^2: second order {D2:.4e}, diagonalized {Dx:.4e} Ha")

p = rng.normal(size=(60, 3)); ranks = []
for deg in range(7):
    ex = np.array([e for e in itertools.product(range(deg+1), repeat=3) if sum(e) == deg])
    avg = lambda y: sum(((y@R.T)[:, None, :]**ex).prod(-1) for R in Th)/len(Th)
    odd = avg(p)-avg(p@SWAP)
    ranks.append(int((np.linalg.svd(odd, compute_uv=False) > 1e-8).sum()))
x2, y2, z2 = (p**2).T
ratio = odd[:, abs(odd).sum(0).argmax()]/((x2-y2)*(y2-z2)*(z2-x2))
assert ranks == [0]*6+[1] and np.ptp(ratio) < 1e-6
ks = np.array([0.08, 0.05, 0.015])
Da, Db = (float(lowest(k, py)-lowest(SWAP@k, py)) for k in (ks, ks/2))
assert abs(np.log2(Da/Db)-6) < 0.3  # eighth-order terms remain at finite k
print("swap-odd T_h invariants, degree 0..6:", ranks)
print(f"band 1 asymmetry at {ks}: {Da:.3e} Ha, at half: {Db:.3e} Ha, exponent {np.log2(Da/Db):.2f}")

def stars(K, g, code):
    _, first, w = np.unique(np.min([code(K@R.T) for R in g], 0), return_index=True, return_counts=True)
    return first, w
def sc_mesh(N):
    K = np.array(list(itertools.product(range(1-N, N, 2), repeat=3)))
    return K, lambda y: (y+N)@[(2*N+1)**2, 2*N+1, 1]
def fcc_mesh(N):
    K = np.array(list(itertools.product(range(N), repeat=3)))@(1-2*np.eye(3, dtype=int))
    return K, lambda y: ((y@(1-np.eye(3, dtype=int))//2) % N)@[N*N, N, 1]
for m in (1, 2, 3, 4, 8, 16):
    K, code = sc_mesh(2*m)
    no, nt = len(stars(K, OH, code)[0]), len(stars(K, Th, code)[0])
    assert no == comb(m+2, 3) and nt == no+comb(m, 3)
    print(f"shifted sc mesh {2*m}^3={len(K)}: O_h stars {no}, T_h stars {nt}, full/T_h {len(K)/nt:.1f}")
for N in (4, 8, 32):
    K, code = fcc_mesh(N)
    nl, nt = len(stars(K, L["zincblende"], code)[0]), len(stars(K, Td, code)[0])
    assert nl < nt
    print(f"Gamma fcc mesh {N}^3={len(K)}: T_d+TR stars {nl}, T_d stars {nt}, full/(T_d+TR) {len(K)/nl:.1f}")

K, code = sc_mesh(6)
E = np.array([bands(y/12, py, 30) for y in K])
mu = brentq(lambda x: 2*expit((x-E)/kT).sum(1).mean()-20, -3, 2, xtol=1e-14)
occ = 2*expit((mu-E)/kT)
row = {tuple(y): i for i, y in enumerate(K)}
ft, wt = stars(K, Th, code); fo, wo = stars(K, OH, code)
rep = -np.sort(-abs(K[fo]), 1)
iA, iB = [row[tuple(y)] for y in rep], [row[tuple(SWAP@y)] for y in rep]
print(f"pyrite shifted 6^3, 20 electrons: mu={mu:.6f} Ha")
for lab, un, f in (("N", "e", occ.sum(1)), ("U", "Ha", (occ*E).sum(1)), ("sum bands 1-4", "Ha", E[:, :4].sum(1))):
    full, th, oa, ob = f.mean(), wt@f[ft]/216, wo@f[iA]/216, wo@f[iB]/216
    fa, fb = f[row[(5, 3, 1)]], f[row[(3, 5, 1)]]
    assert abs(th-full) < 1e-10 and abs(oa-full) > 1e-8
    assert abs(oa-full-(fa-fb)*24/216) < 1e-10 and abs(oa+ob-2*full) < 1e-10
    print(f"{lab}: f(5,3,1)={fa:.6f}, f(3,5,1)={fb:.6f}, full={full:.6f}, T_h={th:.6f} {un}")
    extra = f" = {(oa-full)*EV*1e3:.3f} meV" if un == "Ha" else ""
    print(f"{lab}: O_h wedge={oa:.6f}, mirrored={ob:.6f}, error={oa-full:.3e} {un}{extra}")
print(f"smallest direct gap between bands 4 and 5 on mesh: {(E[:, 4]-E[:, 3]).min():.4f} Ha")
fR = lambda R: (f*np.cos(2*np.pi*(K@np.array(R))/12)).mean()
for R in ((1, 0, 0), (1, 0, 1), (2, 0, 0), (2, 1, 1), (2, 1, 2)):
    assert abs(fR(R)-fR(SWAP@R)) < 1e-11
assert abs(fR((2, 1, 0))-fR((1, 2, 0))) > 1e-9
print(f"sum bands 1-4 Fourier sums over this mesh (not converged coefficients): f100={fR((1,0,0)):.3e}, f210={fR((2,1,0)):.3e}, f120={fR((1,2,0)):.3e} Ha")

K, code = fcc_mesh(4)
sol = []
for y in K:
    H, G = ham(y/4, zb)
    sol.append((*np.linalg.eigh(H), G))
muz = brentq(lambda x: np.mean([2*expit((x-e)/kT).sum() for e, v, G in sol])-8, -3, 2, xtol=1e-14)
def density(r, idx, w):
    out = 0
    for i, wi in zip(idx, w):
        e, v, G = sol[i]
        out = out+wi*(abs(np.exp(2j*np.pi*r@G.T)@v)**2@(2*expit((muz-e)/kT)))
    return out/(sum(w)*a**3/4)
pts = np.array([[.25, .25, .25], [-.25, -.25, -.25], [.31, .12, .07]])
fi, w = stars(K, L["zincblende"], code)
nfull, nminus = density(pts, range(64), [1]*64), density(-pts, range(64), [1]*64)
ngood = np.mean([density(pts@R.T+t, fi, w) for R, t in SG["zincblende"]], 0)
nbad = np.mean([density(pts@R.T, fi, w) for R in L["zincblende"]], 0)
assert abs(ngood-nfull).max() < 1e-11 and abs(nbad-(nfull+nminus)/2).max() < 1e-11
assert abs(nbad-nfull)[0] > 1e-3 and abs(density(pts, fi, w)-nfull)[2] > 1e-7
print(f"zincblende 4^3, 8 electrons: mu={muz:.6f} Ha, stars={len(fi)}")
for r, x, y, z in zip(pts, nfull, ngood, nbad):
    print(f"n at {r} a: full {x:.6f}, T_d avg {y:.6f}, O_h avg {z:.6f} 1/bohr^3")
print("all tests passed")
```

It prints:

```
a=10.0 bohr, s=1.0 bohr, A_cat=1.0 Ha, A_an=2.0 Ha, u=0.4, 2pi/a=0.62832 1/bohr
cutoff=3.0 Ha, kT=0.02 Ha, beta=0.05 a.u., soc=0.5 bohr^2, lambda=0.002
generic k0 = [0.37 0.21 0.09] (2pi/a)
zincblende: |P|=24, |L|=48, spectral group=48, basis=61, max dev 8 bands=6.77e-15 Ha
pyrite: |P|=24, |L|=24, spectral group=24, basis=245, max dev 12 bands=4.02e-03 Ha
fluorite: |P|=48, |L|=48, spectral group=48, basis=245, max dev 12 bands=1.94e-14 Ha
pyrite operations with fractional translation: 18
zincblende, TR broken: spectral group=24, max|E(-k)-E(k)|=0.00764 Ha
zincblende, spin-orbit: spectral group=48, max pair splitting=0.02277 Ha
pyrite, spin-orbit: max|E(swap k)-E(k)|=0.00203 Ha
pyrite band 10: E(k0)=-0.057406, E(swap k0)=-0.053383 Ha, diff=-109.5 meV
zone fraction reached from the 1/48 wedge: T_h 0.502, T_d alone 0.498
S(210)=4.47214, |S(120)|=0.00000, anion form=-11.7400 Ha bohr^3
pyrite V(210)=-0.052503 Ha, |V(120)|=0.000000 Ha
zincblende V(111)=-0.03485-0.06969j Ha, V(-1-1-1)=-0.03485+0.06969j Ha
weak-potential asymmetry/lambda^2: second order -4.7806e-06, diagonalized -4.7806e-06 Ha
swap-odd T_h invariants, degree 0..6: [0, 0, 0, 0, 0, 0, 1]
band 1 asymmetry at [0.08  0.05  0.015]: -1.772e-10 Ha, at half: -2.774e-12 Ha, exponent 6.00
shifted sc mesh 2^3=8: O_h stars 1, T_h stars 1, full/T_h 8.0
shifted sc mesh 4^3=64: O_h stars 4, T_h stars 4, full/T_h 16.0
shifted sc mesh 6^3=216: O_h stars 10, T_h stars 11, full/T_h 19.6
shifted sc mesh 8^3=512: O_h stars 20, T_h stars 24, full/T_h 21.3
shifted sc mesh 16^3=4096: O_h stars 120, T_h stars 176, full/T_h 23.3
shifted sc mesh 32^3=32768: O_h stars 816, T_h stars 1376, full/T_h 23.8
Gamma fcc mesh 4^3=64: T_d+TR stars 8, T_d stars 10, full/(T_d+TR) 8.0
Gamma fcc mesh 8^3=512: T_d+TR stars 29, T_d stars 43, full/(T_d+TR) 17.7
Gamma fcc mesh 32^3=32768: T_d+TR stars 897, T_d stars 1641, full/(T_d+TR) 36.5
pyrite shifted 6^3, 20 electrons: mu=-0.047133 Ha
N: f(5,3,1)=20.109391, f(3,5,1)=20.128479, full=20.000000, T_h=20.000000 e
N: O_h wedge=19.997879, mirrored=20.002121, error=-2.121e-03 e
U: f(5,3,1)=-6.648613, f(3,5,1)=-6.643996, full=-6.646325, T_h=-6.646325 Ha
U: O_h wedge=-6.646837, mirrored=-6.645812, error=-5.129e-04 Ha = -13.957 meV
sum bands 1-4: f(5,3,1)=-1.892569, f(3,5,1)=-1.892828, full=-1.893670, T_h=-1.893670 Ha
sum bands 1-4: O_h wedge=-1.893642, mirrored=-1.893699, error=2.877e-05 Ha = 0.783 meV
smallest direct gap between bands 4 and 5 on mesh: 0.1233 Ha
sum bands 1-4 Fourier sums over this mesh (not converged coefficients): f100=-2.892e-04, f210=-1.030e-04, f120=-7.810e-05 Ha
zincblende 4^3, 8 electrons: mu=0.256046 Ha, stars=8
n at [0.25 0.25 0.25] a: full 0.211529, T_d avg 0.211529, O_h avg 0.111936 1/bohr^3
n at [-0.25 -0.25 -0.25] a: full 0.012343, T_d avg 0.012343, O_h avg 0.111936 1/bohr^3
n at [0.31 0.12 0.07] a: full 0.028570, T_d avg 0.028570, O_h avg 0.021732 1/bohr^3
all tests passed
```
